# Symbol errors in a four-level ferroelectric-transistor memory cell: a numerical check

```python
# Result under test: M equally spaced, equally likely threshold levels with
# Gaussian spread s and midpoint references have symbol-error probability
#     P = 2 (M-1)/M * Q(d/(2 s)),   d = W/(M-1),
# W = span between the end levels, Q = upper tail of the standard normal.
# For M = 4, W = 1.2 V, s = 0.05 V this should be near 4.8e-5.
# All voltages inside the program are in volts.
import numpy as np
from scipy.constants import k as boltzmann
from scipy.integrate import quad
from scipy.stats import norm, binom, t as student

M = 4
span = 1.2
sigma = 0.050
spacing = span / (M - 1)
levels = spacing * np.arange(M)
references = 0.5 * (levels[:-1] + levels[1:])
x = spacing / (2 * sigma)
q_tail = norm.sf(x)
p_formula = 2 * (M - 1) / M * q_tail


def gaussian_area(a, b, mean, width):
    def density(v):
        return np.exp(-0.5 * ((v - mean) / width) ** 2) / (
            width * np.sqrt(2 * np.pi))
    return quad(density, a, b, epsabs=0, epsrel=1e-10, limit=200)[0]


def conditional_errors(means, refs, widths):
    """Integrate each level's density over its wrong regions."""
    result = []
    for i in range(len(means)):
        wrong = 0.0
        if i < len(means) - 1:
            wrong += gaussian_area(refs[i], refs[i] + 12 * widths[i],
                                   means[i], widths[i])
        if i > 0:
            wrong += gaussian_area(refs[i - 1] - 12 * widths[i],
                                   refs[i - 1], means[i], widths[i])
        result.append(wrong)
    return np.array(result)


def symbol_error(means, refs, widths):
    return conditional_errors(means, refs, widths).mean()


equal_widths = np.full(M, sigma)
errors_by_level = conditional_errors(levels, references, equal_widths)
p_quadrature = errors_by_level.mean()
assert abs(p_quadrature / p_formula - 1) < 1e-7
assert abs(p_formula - 4.8e-5) < 0.1e-5

# Simulation with nearest-level decisions; references are not used.
rng = np.random.default_rng(12345)
chunk, chunks, wrong_count = 2_000_000, 10, 0
for _ in range(chunks):
    sent = rng.integers(0, M, chunk)
    read = levels[sent] + sigma * rng.standard_normal(chunk)
    decided = np.clip(np.rint(read / spacing), 0, M - 1).astype(int)
    wrong_count += np.count_nonzero(decided != sent)
trials = chunk * chunks
expected_count = trials * p_formula
# five standard deviations of the counting noise
assert abs(wrong_count - expected_count) < 5 * np.sqrt(expected_count)

# Smallest error of any rule: choose the greatest density at every voltage.
grid = np.linspace(-0.6, 1.8, 24001)
densities = norm.pdf(grid[None, :], levels[:, None], sigma)
lost = (densities.sum(axis=0) - densities.max(axis=0)) / M
p_best = np.sum(0.5 * (lost[1:] + lost[:-1]) * np.diff(grid))
assert abs(p_best / p_formula - 1) < 1e-4   # trapezoid error

# Elementary bounds on the normal tail, against direct integration.
for y in (0.5, 1.0, 2.0, 4.0, 6.0):
    area = gaussian_area(y, y + 12, 0.0, 1.0)
    assert y * norm.pdf(y) / (1 + y * y) < area < norm.pdf(y) / y
p_lower = 2 * (M - 1) / M * x * norm.pdf(x) / (1 + x * x)
p_upper = 2 * (M - 1) / M * norm.pdf(x) / x

# Logarithmic sensitivity to the spread, against finite differences.
sensitivity = x * norm.pdf(x) / q_tail
step = 1e-3
p_plus = symbol_error(levels, references, equal_widths * np.exp(step))
p_minus = symbol_error(levels, references, equal_widths * np.exp(-step))
slope = np.log(p_plus / p_minus) / (2 * step)
assert abs(slope / sensitivity - 1) < 1e-4

# Bit errors with Gray labels, from all transition probabilities.
labels = [0b00, 0b01, 0b11, 0b10]
edges = np.concatenate(([-np.inf], references, [np.inf]))
bit_error = 0.0
for i in range(M):
    for j in range(M):
        if i == j:
            continue
        lo, hi = (edges[j] - levels[i]) / sigma, (edges[j + 1] - levels[i]) / sigma
        chance = (norm.sf(lo) - norm.sf(hi) if j > i
                  else norm.cdf(hi) - norm.cdf(lo))
        bit_error += chance * bin(labels[i] ^ labels[j]).count("1") / (2 * M)
assert abs(bit_error / (p_formula / 2) - 1) < 1e-9

# Common shift on heating, references fixed (rough coefficient).
temp_cold, temp_hot, shift_per_kelvin = 300.0, 358.0, 1.0e-3
shift = shift_per_kelvin * (temp_hot - temp_cold)
p_shift = symbol_error(levels - shift, references, equal_widths)
p_shift_formula = (M - 1) / M * (norm.sf((spacing / 2 - shift) / sigma)
                                 + norm.sf((spacing / 2 + shift) / sigma))
assert abs(p_shift / p_shift_formula - 1) < 1e-7

# Loss of window about its centre.
loss = 0.10
shrunk = levels.mean() + (1 - loss) * (levels - levels.mean())
p_loss_fixed = symbol_error(shrunk, references, equal_widths)
p_loss_centred = symbol_error(shrunk, 0.5 * (shrunk[:-1] + shrunk[1:]),
                              equal_widths)
assert p_formula < p_loss_centred < p_loss_fixed

# Partly switched levels: independent equal grains, binomial count.
gate_nm, small_gate_nm, grain_nm = 500, 100, 20
grains = (gate_nm // grain_nm) ** 2
small_grains = (small_gate_nm // grain_nm) ** 2
fractions = np.arange(M) / (M - 1)
grain_spread = span * np.sqrt(fractions * (1 - fractions) / grains)
small_spread = span * np.sqrt(fractions[1] * (1 - fractions[1]) / small_grains)
counts = np.arange(grains + 1)
grain_errors = []
for i, fraction in enumerate(fractions):
    weights = binom.pmf(counts, grains, fraction)
    volts = span * counts / grains
    mean = np.sum(weights * volts)
    spread = np.sqrt(np.sum(weights * (volts - mean) ** 2))
    assert abs(mean - levels[i]) < 1e-9
    assert abs(spread - grain_spread[i]) < 1e-7
    miss = norm.sf((edges[i + 1] - volts) / sigma) + norm.cdf(
        (edges[i] - volts) / sigma)
    grain_errors.append(np.sum(weights * miss))
p_grains = np.mean(grain_errors)
total_widths = np.sqrt(sigma ** 2 + grain_spread ** 2)
p_grains_gauss = symbol_error(levels, references, total_widths)
# the binomial law is only nearly Gaussian, hence one per cent
assert abs(p_grains_gauss / p_grains - 1) < 0.01

# Heavier tails with the same standard deviation.
freedom = 5
scale = np.sqrt(freedom / (freedom - 2))
assert abs(student.std(freedom) - scale) < 1e-10
p_heavy = 2 * (M - 1) / M * student.sf(x * scale, freedom)

# Thermal noise of the sense node, unit gain assumed.
capacitance = 10e-15
thermal = np.sqrt(boltzmann * temp_cold / capacitance)
p_thermal = symbol_error(levels, references,
                         np.full(M, np.hypot(sigma, thermal)))

# Ideal memory-window estimate for the rough film parameters.
coercive_mv_cm, film_nm = 1.0, 10.0
window = 2 * coercive_mv_cm * 1e8 * film_nm * 1e-9
assert window > span

wrong_spacing = span / M
p_wrong_spacing = 2 * (M - 1) / M * norm.sf(wrong_spacing / (2 * sigma))
cells = 2 ** 20

print(f"number of levels: {M}")
print(f"span between end levels: {span:.1f} V")
print(f"standard deviation: {sigma * 1e3:.0f} mV")
print(f"level spacing: {spacing:.3f} V")
print("levels:", " ".join(f"{v:.1f}" for v in levels), "V")
print("references:", " ".join(f"{v:.1f}" for v in references), "V")
print(f"half spacing / standard deviation: {x:.3f}")
print(f"normal density at this x: {norm.pdf(x):.4e}")
print(f"one-sided tail Q: {q_tail:.4e}")
print("error by level (quadrature):",
      " ".join(f"{e:.3e}" for e in errors_by_level))
print(f"symbol error, formula: {p_formula:.4e}")
print(f"symbol error, quadrature: {p_quadrature:.4e}")
print(f"symbol error, best possible rule: {p_best:.4e}")
print(f"simulated reads: {trials}")
print(f"simulated errors: {wrong_count}, expected {expected_count:.0f}")
print(f"simulated symbol error: {wrong_count / trials:.2e}")
print(f"lower and upper bound: {p_lower:.3e} {p_upper:.3e}")
print(f"d ln P / d ln s: {sensitivity:.2f}")
print(f"symbol error, spread 10 % larger: "
      f"{symbol_error(levels, references, 1.1 * equal_widths):.2e}")
print(f"Gray-coded bit error rate: {bit_error:.3e}")
print(f"cells in array: {cells}")
print(f"expected wrong cells: {cells * p_formula:.1f}")
print(f"mistaken spacing span/4: {wrong_spacing:.2f} V")
print(f"symbol error with mistaken spacing: {p_wrong_spacing:.2e}")
print(f"rough coercive field: {coercive_mv_cm:.1f} MV/cm")
print(f"rough film thickness: {film_nm:.0f} nm")
print(f"ideal window estimate: {window:.1f} V")
print(f"temperatures: {temp_cold:.0f} and {temp_hot:.0f} K")
print(f"rough threshold shift rate: {shift_per_kelvin * 1e3:.1f} mV/K")
print(f"threshold shift on heating: {shift * 1e3:.0f} mV")
print(f"symbol error, heated, fixed references: {p_shift:.2e}")
print(f"window loss: {loss * 100:.0f} %")
print(f"symbol error, window loss, fixed references: {p_loss_fixed:.2e}")
print(f"symbol error, window loss, re-centred: {p_loss_centred:.2e}")
print(f"gate side and grain size: {gate_nm} and {grain_nm} nm")
print(f"grains under gate: {grains}")
print(f"grain spread of inner levels: {grain_spread[1] * 1e3:.1f} mV")
print(f"total spread of inner levels: {total_widths[1] * 1e3:.1f} mV")
print(f"symbol error with grain spread: {p_grains:.2e}")
print(f"small gate side: {small_gate_nm} nm, grains: {small_grains}")
print(f"grain spread, small gate: {small_spread * 1e3:.0f} mV")
print(f"Student degrees of freedom: {freedom}")
print(f"symbol error, Student tails: {p_heavy:.2e}")
print(f"sense-node capacitance: {capacitance * 1e15:.0f} fF")
print(f"thermal noise of sense node: {thermal * 1e3:.2f} mV")
print(f"error increase by thermal noise: "
      f"{100 * (p_thermal / p_quadrature - 1):.2f} %")
print("success")
```

Output:

```
number of levels: 4
span between end levels: 1.2 V
standard deviation: 50 mV
level spacing: 0.400 V
levels: 0.0 0.4 0.8 1.2 V
references: 0.2 0.6 1.0 V
half spacing / standard deviation: 4.000
normal density at this x: 1.3383e-04
one-sided tail Q: 3.1671e-05
error by level (quadrature): 3.167e-05 6.334e-05 6.334e-05 3.167e-05
symbol error, formula: 4.7507e-05
symbol error, quadrature: 4.7507e-05
symbol error, best possible rule: 4.7507e-05
simulated reads: 20000000
simulated errors: 962, expected 950
simulated symbol error: 4.81e-05
lower and upper bound: 4.723e-05 5.019e-05
d ln P / d ln s: 16.90
symbol error, spread 10 % larger: 2.07e-04
Gray-coded bit error rate: 2.375e-05
cells in array: 1048576
expected wrong cells: 49.8
mistaken spacing span/4: 0.30 V
symbol error with mistaken spacing: 2.02e-03
rough coercive field: 1.0 MV/cm
rough film thickness: 10 nm
ideal window estimate: 2.0 V
temperatures: 300 and 358 K
rough threshold shift rate: 1.0 mV/K
threshold shift on heating: 58 mV
symbol error, heated, fixed references: 1.69e-03
window loss: 10 %
symbol error, window loss, fixed references: 1.36e-03
symbol error, window loss, re-centred: 2.39e-04
gate side and grain size: 500 and 20 nm
grains under gate: 625
grain spread of inner levels: 22.6 mV
total spread of inner levels: 54.9 mV
symbol error with grain spread: 1.50e-04
small gate side: 100 nm, grains: 25
grain spread, small gate: 113 mV
Student degrees of freedom: 5
symbol error, Student tails: 2.68e-03
sense-node capacitance: 10 fF
thermal noise of sense node: 0.64 mV
error increase by thermal noise: 0.14 %
success
```
